# Reverse Body Bias and Short-Channel Control in Bulk Transistors

An n-channel transistor on a bulk silicon wafer has four terminals. When it leaks too much in the off state, the body can be biased negatively with respect to the source. The threshold voltage then rises and the leakage through the channel falls. Short transistors also leak because the drain lowers the barrier that the gate is meant to control. Since the same bias cures the leakage, has it also given the gate better control over the drain?

The belief that it has deserves a fair statement. Reverse body bias raises the threshold, reduces the off current and, in a long transistor, sharpens the subthreshold characteristic. All three statements hold in the model below. The inference from them fails, because the bias also deepens the depletion region under the gate, and the drain's field reaches farther through a deeper one.

## What is held fixed, and what is measured

Let $V_{SB}\ge 0$ be the reverse body bias. Gate and drain voltages $V_{GS}$ and $V_{DS}$ are referred to the source. The body has uniform acceptor density $N$, the oxide has thickness $t_{ox}$ and capacitance per area $C_{ox}=\epsilon_{ox}/t_{ox}$, the channel has length $L$ and the junctions have depth $x_j$. Depth $x$ is measured from the oxide into the silicon, and $y$ from source to drain. Comparisons between body biases are made on the same transistor.

Below threshold the channel electrons are too few to affect the potential. Their current flows by diffusion over a barrier. Let $N(y)$ be the electron density integrated over depth, evaluated with the source Fermi level, and let $\phi_t=k_BT/q$. If the electron quasi-Fermi potential $\varphi$, measured from the source, does not vary with depth, the current per gate width is

$$ I=q\mu N(y)e^{-\varphi/\phi_t}\frac{d\varphi}{dy}. $$

Dividing by $N(y)$ and integrating $\varphi$ from $0$ to $V_{DS}$ at constant $I$ gives

$$ I=\frac{q\mu\phi_t}{L}N_{\rm eff}\left(1-e^{-V_{DS}/\phi_t}\right),\qquad N_{\rm eff}=\frac{L}{\int_0^L dy/N(y)}. $$

The last bracket is not an effect of the barrier. The threshold $V_T$ is therefore defined as the gate voltage at which $N_{\rm eff}=3\times10^{10}\ \mathrm{cm^{-2}}$. Two quantities then measure short-channel control. Roll-off is the long-channel threshold minus the short-channel one at low drain bias. Drain-induced barrier lowering (DIBL) is

$$ \mathrm{DIBL}=\frac{V_T(0.05\ \mathrm V)-V_T(1\ \mathrm V)}{0.95\ \mathrm V}. $$

## Why the belief tempts

In a long channel the potential varies only with depth. In the depletion approximation, $\psi''=qN/\epsilon_{si}$ down to a depth $W$, where both $\psi$ and its slope vanish. Integrating twice gives a surface band bending $qNW^2/(2\epsilon_{si})$. Near threshold this must equal $2\phi_F+V_{SB}$, where $\phi_F=\phi_t\ln(N/n_i)$: the body bias lowers the bulk relative to the source, while the surface must stay at the level that admits electrons from the source. Hence

$$ W=\sqrt{\frac{2\epsilon_{si}(2\phi_F+V_{SB})}{qN}}. $$

The gate-to-body voltage is the flat-band voltage plus the band bending plus the oxide drop $qNW/C_{ox}$. Subtracting $V_{SB}$ refers it to the source:

$$ V_T=V_{FB}+2\phi_F+\gamma\sqrt{2\phi_F+V_{SB}},\qquad \gamma=\frac{\sqrt{2\epsilon_{si}qN}}{C_{ox}}. $$

The threshold rises because the gate must balance more depletion charge.

The gate also gains authority over a long channel. The depletion charge $Q$ obeys $Q^2=2\epsilon_{si}qN\psi_s$, so $dQ/d\psi_s=\epsilon_{si}qN/Q=\epsilon_{si}/W$. The gate voltage needed per volt of surface potential is

$$ m=1+\frac{1}{C_{ox}}\frac{dQ}{d\psi_s}=1+\frac{t^*}{W},\qquad t^*=\frac{\epsilon_{si}}{\epsilon_{ox}}t_{ox}. $$

A larger $W$ brings $m$ closer to one and lowers the swing, approximately $m\phi_t\ln 10$ per decade of current.

Take $N=5\times10^{17}\ \mathrm{cm^{-3}}$, $t_{ox}=3$ nm and 300 K. Then $t^*=3\times3=9$ nm, $2\phi_F=0.917$ V and $\gamma=0.354\ \mathrm{V^{1/2}}$. One volt of reverse bias raises the threshold by

$$ 0.354\left(\sqrt{1.917}-\sqrt{0.917}\right)\ \mathrm V\approx0.151\ \mathrm V. $$

A one-dimensional numerical solution, using the fixed-density threshold, gives 164 mV. Most of the difference comes from the stronger surface field, which squeezes the electrons into a thinner layer, so that a slightly higher surface potential is needed for the same density. The calculated swing improves from 71.9 to 67.7 mV per decade.

## The part that survives in a short channel

The rise in threshold does not depend on a long channel. Measure the potential $\phi$ from the source. With holes as the only mobile charge,

$$ \nabla^2\phi=\frac{q}{\epsilon_{si}}\left[N-n_ie^{-(\phi+V_{SB})/\phi_t}\right]. $$

Compare two solutions with the same source, drain and gate voltages but different body biases, and let $d=\phi_{\text{more bias}}-\phi_{\text{less bias}}$. Suppose $d$ had a positive maximum inside the silicon. There the more strongly biased solution would have both the higher $\phi$ and the higher $V_{SB}$, hence fewer holes, and the equation would give $\nabla^2d>0$. A maximum cannot have that.

Nor can the positive maximum lie on the boundary. At the source and drain $d=0$, and at the body contact $d<0$. At the oxide, continuity of displacement gives $\partial\phi/\partial x=(\phi-\phi_G)/t^*$, with $\phi_G$ the fixed gate potential. Thus $\partial d/\partial x=d/t^*$, and a positive $d$ would increase into the silicon. At the outer sides, where no field crosses, reflection turns a boundary point into an interior one.

So $d\le0$ everywhere: at fixed gate voltage, more reverse bias cannot raise the electron density. In this model the threshold cannot fall and the channel leakage cannot rise, whatever the length. But this concerns the barrier at a given drain voltage. It says nothing about how strongly the barrier responds to the drain, which is a derivative with respect to another voltage.

## Charge sharing grows with depth

At equal surface potential, roll-off times $C_{ox}$ is the depletion charge that the gate no longer has to balance, because field lines from source and drain end on it.

A geometric estimate shows the role of $W$. Draw the junction corner as a quarter circle of radius $x_j$ centred at the surface, inside the source. Surround it with a depletion layer of thickness $W$, the same as under the gate. At depth $W$ the outer circle lies a horizontal distance $h$ from the centre, where

$$ h^2+W^2=(x_j+W)^2,\qquad h=\sqrt{x_j^2+2x_jW}. $$

Its reach beyond the junction is $\Delta=h-x_j$. If the gate balances a trapezoid of charge with top length $L$ and bottom length $L-2\Delta$, the average length is $L-\Delta$. The lost fraction is

$$ \frac{\Delta}{L}=\frac{x_j}{L}\left(\sqrt{1+\frac{2W}{x_j}}-1\right), $$

which increases with $W$. The missing voltage, $(qNW/C_{ox})(\Delta/L)$, increases faster still, because the total charge grows too.

For $x_j=80$ nm and $L=150$ nm, the bias moves $W$ from 48.7 to 70.4 nm and the shared fraction from 26% to 35%. The estimated roll-off goes from 88 to 173 mV. A two-dimensional solution, described below, gives 67 and 151 mV for junctions with square corners, but only about 50 and 100 mV for the quarter circles assumed here. The sketch has the right trend but, for its own geometry, nearly twice the right size. Its $1/L$ law is also poor: from 150 to 200 nm it predicts a reduction to 75%, while the roll-offs calculated with square corners fall to 58% and 55%.

## How the drain reaches the barrier

The drain's influence can be derived in a simplified region: a fully depleted rectangle of depth $W$ and length $L$, with the source, drain and lower edge held at fixed potentials. Raise the drain by a small $\delta V$. The fixed dopant charge does not change, so the change $u$ in potential obeys Laplace's equation. It vanishes at the source and lower edge, equals $\delta V$ at the drain, and satisfies $\partial u/\partial x=u/t^*$ at the oxide.

Separate variables with depth functions $X=\sin[k(W-x)]$, which vanish at the lower edge. The oxide condition gives

$$ -k\cos(kW)=\frac{\sin(kW)}{t^*}\quad\Longrightarrow\quad \tan(kW)=-kt^*. $$

The smallest root has $kW$ between $\pi/2$ and $\pi$. Write $kW=\pi-\delta$, so that $\tan\delta=kt^*$. For a thin oxide $\delta\approx kt^*$, and the lateral decay length $\lambda=1/k$ is

$$ \lambda\approx\frac{W+t^*}{\pi}. $$

The silicon depth enters directly. A conducting plane below the channel screens the drain, and reverse bias moves that plane away.

The amplitude follows from expanding the constant drain value in the functions $X_n$. They are orthogonal because all obey the same conditions at both ends, which cancels the boundary terms when two of their equations are combined. The leading coefficient is

$$ c_1=\frac{\int_0^WX\,dx}{\int_0^WX^2dx}
=\frac{[1-\cos(kW)]/k}{W/2-\sin(2kW)/(4k)}. $$

Along the channel this mode varies as $\sinh(ky)/\sinh(kL)$. At the middle, $\sinh(kL)=2\sinh(kL/2)\cosh(kL/2)$ reduces the ratio to $1/[2\cosh(kL/2)]$. The surface potential there changes by $D\,\delta V$, with

$$ D=\frac{c_1\sin(kW)}{2\cosh(kL/2)}. $$

To cancel this rise the gate must be lowered by $m$ times as much, if its coupling keeps the long-channel value $1/m$. Thus, for small drain voltages, $\mathrm{DIBL}\approx mD$.

Two tendencies compete. Widening the region lowers $m$ and the surface factor $c_1\sin(kW)$, because the mode sits deeper. It also weakens the decay toward mid-channel. For very thin oxide, $m\to1$, $c_1\to4/\pi$ and $\sin(kW)\to\pi t^*/W$, so to first order in $t^*$

$$ mD\approx\frac{2t^*}{W\cosh z},\qquad z=\frac{\pi L}{2W}. $$

Since $z$ varies as $1/W$,

$$ \frac{d\ln(mD)}{d\ln W}=-1+z\tanh z. $$

At $L=W$, $z=1.57$ and the right side is $+0.44$; it grows with $L$. For channels at least as long as the depletion depth, the decay wins. In this thin-oxide limit the expression changes sign near $L=0.76W$, but only because the higher modes were dropped. Moving the lower edge away leaves $u\ge0$ where it was zero before, so in the full rectangle $u$ cannot fall anywhere.

For the example, $\lambda$ rises from 18.2 to 25.2 nm. The factor $1/[2\cosh(L/2\lambda)]$ rises from 0.016 to 0.051, about threefold, while $c_1\sin(kW)$ falls from 0.55 to 0.42. The product $D$ goes from 8.8 to 21.3 mV/V. Multiplying by $m=1.185$ and $1.128$ gives a DIBL of 10.4 and 24.0 mV/V.

## The transistor with a free depletion edge

The rectangle fixes what a transistor leaves free. An isolated junction with total potential drop $V$ depletes a width proportional to $\sqrt V$. With a built-in potential of 1.018 V and the drain at 1 V, the source and drain widths without body bias are

$$ 48.7\sqrt{\frac{1.018}{0.917}}\approx51\ \mathrm{nm},\qquad
48.7\sqrt{\frac{2.018}{0.917}}\approx72\ \mathrm{nm}. $$

Their sum is less than the channel length. With 1 V of body bias they become 72 and 88 nm, and their sum exceeds the 150 nm channel. In the two-dimensional solution described next, the depletion depth under mid-channel is then nearly 110 nm, against 70 nm in one dimension. Even without body bias it is about 65 nm at this drain voltage, against 48 nm.

The full comparison therefore uses Poisson's equation in two dimensions, with mobile holes, square-cornered junctions of finite depth and a depletion edge that finds its own place. The source and drain are equipotentials, and the oxide is a local capacitor. For $L=150$ nm the thresholds are:

| $V_{SB}$ | $V_T$ at 0.05 V | $V_T$ at 1 V | DIBL |
|---|---|---|---|
| 0 V | 0.160 V | 0.130 V | 31 mV/V |
| 1 V | 0.241 V | 0.197 V | 46 mV/V |

**DIBL rises by a factor of 1.48 while the threshold rises and the leakage falls.** A mesh finer by one third changes either DIBL value by less than 0.1 mV/V. The shape of the junctions matters more: rounding their corners to quarter circles lowers DIBL to about 22 and 32 mV/V, though the growth factor stays near 1.5.

The bias also buys less threshold than the long-channel formula suggests. The rise is 164 mV in the long channel, 81 mV here at low drain bias and 67 mV at high drain bias. Growing roll-off and DIBL consume the rest. Even so, with a rough mobility of 300 cm²/Vs, the channel off current at 1 V drain bias falls from $3.7\times10^{-9}$ to $3.5\times10^{-10}$ A/µm. A tenfold drop in leakage and a loss of short-channel control occur together.

The swing at high drain bias improves from 71.2 to 69.1 mV per decade, half the long-channel gain. Without body bias the short channel has a slightly lower swing than the long one, 71.2 against 71.9. The cause of this small difference was not isolated. Swing alone would not have revealed the damage.

The rectangle predicts the direction but not the size. It gives one third of the calculated DIBL without bias and half of it with bias, so it exaggerates the growth: 2.3 instead of 1.48. Its restriction to small drain voltages does not explain the gap: between 0.05 and 0.15 V the transistor's DIBL is even larger, about 36 mV/V without body bias and 51 mV/V with it. The rectangle also fixes an edge that is free in the transistor; how much of the gap this explains has not been determined.

At $L=200$ nm, DIBL rises from 13.4 to 21.4 mV/V. The relative growth persists, but the added 8 mV/V is about half the 15 mV/V added at 150 nm. Sensitivity to length matters as well. Between these two lengths the low-drain roll-off changes by 28 mV without body bias and by 68 mV with it. At low drain bias, an error in gate length thus produces more than twice the threshold error.

## A case in which the bias adds little DIBL

If widening is the cause, preventing it should remove most of the effect. Replace the body by a layer of $5\times10^{16}\ \mathrm{cm^{-3}}$ down to 40 nm over $5\times10^{18}\ \mathrm{cm^{-3}}$. Once the edge lies in the heavy layer at depth $W>d=40$ nm, the depletion approximation gives a band bending

$$ \psi_s=\frac{q}{2\epsilon_{si}}\left[N_1d^2+N_2(W^2-d^2)\right]. $$

One more volt changes $W^2$ by $2\epsilon_{si}(1\ \mathrm V)/(qN_2)$. In the uniform body this change was $70.4^2-48.7^2\approx2580\ \mathrm{nm^2}$. With ten times the doping it is 258 nm², so

$$ W_1-W_0=\frac{258\ \mathrm{nm^2}}{W_1+W_0}<\frac{258}{80}\ \mathrm{nm}\approx3.2\ \mathrm{nm}, $$

against 22 nm before. The numerical output lists 36.7 and 45.7 nm for this body, which seems to contradict the estimate. Those values integrate one minus the ratio of hole density to local doping. Without body bias the band bending is just under 1 V, and the formula puts the edge only about 3 nm inside the heavy layer. Holes then spill into the light layer, where their density exceeds the local doping and makes the integrand negative. The value 36.7 nm therefore does not locate the edge, and it is sensitive to the mesh: a much finer one lowers it to about 29 nm, while the hole density reaches half the heavy doping at about 42.5 nm, close to the formula. With 1 V of bias the edge lies deeper in the heavy layer, the spilling is negligible, and 45.7 nm agrees with the formula.

At $L=150$ nm the low-drain threshold now rises by 201 mV, more than in the uniform transistor, while DIBL goes from 15.4 to only 16.7 mV/V, a factor of 1.09. Roll-off still grows, from 42 to 66 mV, but by about 24 mV instead of 84 mV. Most of the loss of control can thus be avoided while the threshold is still raised. The comparison is not perfectly clean, since the new doping also changes the junctions' lateral depletion. The effect does not, however, require junctions that reach the heavy layer. With junctions only 30 nm deep, DIBL in the layered body is about 13 mV/V at both body biases, while in the uniform body it still grows by a factor of about 1.4.

This body serves to test an electrostatic cause; it is not a usable design as it stands. Its 80 nm junctions touch the heavy layer. At 1 V drain bias, a planar estimate puts the peak field there at about 1.8 MV/cm, and at 2.2 MV/cm with the body bias added. Reverse bias increases band-to-band tunnelling from the drain into the body while it lowers the channel current. A rough empirical estimate for the junction sidewall stays well below the channel off current without body bias, but exceeds it with 1 V of bias.

## Beside real transistors

The uniform example lies roughly in the regime of 130–180 nm bulk technology with SiO₂ gate oxide. DIBL of some tens of mV/V is a plausible size there. The 80 nm junctions are deep beside the shallow extensions used near the channel, the thresholds are low, and a 1 V drain bias is below the usual supply. The assumption most clearly broken is uniform doping: real wells and channel implants vary with depth and along the channel. The layered body, an idealized extreme, shows how far this can matter, reducing the biased DIBL from 46 to 17 mV/V.

Other omissions have estimated sizes. Quantum confinement would raise the long-channel threshold by roughly 70 mV without body bias and 90 mV with it; its effect on DIBL was not calculated. At $10^{20}\ \mathrm{cm^{-3}}$ the source Fermi level lies about 65 meV above the band edge where the model puts it. The neglected channel electrons correspond to 4 mV across the oxide. In the rectangular model at 85 °C, DIBL still rises, from 9.5 to 23.3 mV/V.

Reverse bias also stresses the drain junction. For the uniform body, a planar estimate, which leaves out the stronger field at the junction's corner, has the peak field rising from 0.56 to 0.68 MV/cm, and a rough local ionization integral for electrons from 0.15 to 0.30, where breakdown needs more than one because holes ionize less readily. A uniform-field estimate of direct band-to-band tunnelling stays far below the channel current for masses of 0.1 and 0.2 electron masses, though it grows by several orders of magnitude. It omits defects and the gate-edge field; the oxide field there is about 3.3 MV/cm in the off state. Oxide fringing, gate overlap, gate depletion and dopant randomness are also left out.

For a bulk transistor whose depletion edge is free to move, a higher threshold under reverse bias is therefore no evidence of better short-channel control. That has to be judged from DIBL and roll-off at the intended length and body bias. Where heavy doping holds the edge in place, the bias can raise the threshold at little cost in DIBL, though tunnelling may then set the leakage if that doping touches the drain junction.

## Computed values

```
body doping: 5.0e+17 cm^-3; temperature: 300 K
n_i: 1.0e+10 cm^-3; gap: 1.12 eV; phi_t: 25.85 mV
relative permittivity, silicon / SiO2: 11.7 / 3.9
oxide t_ox: 3.0 nm; scaled t_star: 9.0 nm
junction depth: 80 nm; main channel length: 150 nm
drain biases: 0.05 and 1.00 V
threshold sheet density: 3.0e+10 cm^-2
2 phi_F: 0.917 V; built-in potential: 1.018 V
body coefficient gamma: 0.354 V^0.5
textbook threshold rise for 1 V: 151.1 mV
depletion width W (formula), V_SB=0 / 1 V: 48.7 / 70.4 nm
W from long-channel solver, V_SB=0 / 1 V: 47.9 / 70.0 nm
slope factor m, V_SB=0 / 1 V: 1.185 / 1.128 (no unit)
decay length lambda, V_SB=0 / 1 V: 18.16 / 25.16 nm
(W+t_star)/pi, V_SB=0 / 1 V: 18.36 / 25.28 nm
box drain coupling, V_SB=0 / 1 V: 8.79 / 21.25 mV/V
box DIBL, V_SB=0 / 1 V: 10.41 / 23.97 mV/V
geometric shared charge, V_SB=0 / 1 V: 26.1 / 35.3 %
geometric roll-off, V_SB=0 / 1 V: 88.4 / 172.8 mV
long-channel V_T, V_SB=0 / 1 V: 0.2272 / 0.3914 V
long-channel swing, V_SB=0 / 1 V: 71.9 / 67.7 mV/decade
2D transistor, uniform body, L = 150 nm:
  V_T at low drain bias, V_SB=0 / 1 V: 0.1601 / 0.2408 V
  V_T at high drain bias, V_SB=0 / 1 V: 0.1304 / 0.1970 V
  roll-off at low drain bias, V_SB=0 / 1 V: 67.1 / 150.6 mV
  DIBL, V_SB=0 / 1 V: 31.2 / 46.2 mV/V
  DIBL growth factor: 1.48
  swing at high drain bias, V_SB=0 / 1 V: 71.2 / 69.1 mV/decade
  channel off current (300 cm2/Vs), V_SB=0 / 1 V: 3.71e-09 / 3.50e-10 A/um
  DIBL shift on finer mesh, V_SB=0 / 1 V: -0.03 / -0.06 mV/V
2D transistor, uniform body, L = 200 nm:
  roll-off at low drain bias, V_SB=0 / 1 V: 38.6 / 82.4 mV
  DIBL, V_SB=0 / 1 V: 13.4 / 21.4 mV/V
Pinned body: 5e+16 over 5e+18 cm^-3, step at 40 nm, L = 150 nm:
  long-channel depletion width, V_SB=0 / 1 V: 36.7 / 45.7 nm
  V_T at low drain bias, V_SB=0 / 1 V: 0.0591 / 0.2601 V
  V_T at high drain bias, V_SB=0 / 1 V: 0.0445 / 0.2442 V
  DIBL, V_SB=0 / 1 V: 15.35 / 16.69 mV/V
  DIBL growth factor: 1.09
Neglected effects, uniform body:
  quantum threshold shift, V_SB=0 / 1 V: 72.0 / 91.6 mV
  source Fermi level above band edge at 1e20 cm^-3: 65 meV
  oxide drop from channel electrons: 4.2 mV
  drain junction peak field, V_SB=0 / 1 V: 0.56 / 0.68 MV/cm
  ionization integral (breakdown at 1), V_SB=0 / 1 V: 0.15 / 0.30 (no unit)
  band tunnelling, mass 0.1, V_SB=0 / 1 V: 1.7e-22 / 1.7e-18 A/um
  band tunnelling, mass 0.2, V_SB=0 / 1 V: 1.4e-30 / 4.5e-25 A/um
  off-state oxide field at drain edge: 3.3 MV/cm
  box DIBL at 358 K, V_SB=0 / 1 V: 9.53 / 23.34 mV/V
```
